# Halogen Displacement by Self-Trapped Excitons in KCl below the Collision Threshold: test program

```python
"""
Model under test: how electronic excitation could displace a halogen in KCl when
a beam electron cannot do so by collision. The wells, K and g0 are free choices,
and the screened estimate of g0 lies near the stability limit. A pass therefore
illustrates the mechanism but does not show that KCl meets its condition.
A hole binds two Cl into Cl2^-; in the two-state model a bound
electron makes the centred molecule unstable when g^2/t > K, with
    E(Q) = K Q^2/2 - sqrt(t^2 + g^2 Q^2),
    Q0^2 = (g/K)^2 - (t/g)^2,   gain = g^2/(2K) + K t^2/(2 g^2) - t.
Q: shift of Cl2^- from the midpoint of two Cl sites A (-d/2) and B (+d/2)
K: stiffness without the bound electron; 2t: even-odd electron splitting at Q = 0
g: even-odd coupling per unit shift; g0: change of well depth per unit shift
A close pair recombines at rate r, hops at rate h and is safe at separation N:
    escape probability = 1/(1 + (N-1) r/h).
Energies in eV and lengths in angstrom unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, mp

e = const.e
u = const.atomic_mass
k_B = const.k / e
coulomb = e / (4 * np.pi * const.epsilon_0) * 1e10      # eV angstrom
hartree = const.physical_constants["Hartree energy in eV"][0]

# ---------- collision kinematics, energies in eV ----------
mass_e = const.m_e * const.c**2 / e
mass_cl_u = 35.45
mass_cl = mass_cl_u * u * const.c**2 / e


def max_transfer(E):
    return (2 * mass_cl * E * (E + 2 * mass_e)
            / ((mass_e + mass_cl)**2 + 2 * mass_cl * E))


def transfer_from_conservation(E):
    """Head-on collision: solve energy and momentum conservation."""
    p_in = np.sqrt(E * (E + 2 * mass_e))
    guess = 2 * p_in**2 / mass_cl

    def imbalance(T):
        p_out = p_in - np.sqrt(T * (T + 2 * mass_cl))
        return np.sqrt(p_out**2 + mass_e**2) + T - E - mass_e
    return brentq(imbalance, 0.001 * guess, 3 * guess, xtol=1e-12)


beam = 20e3
for energy in (beam, 250e3, 1e6):
    assert np.isclose(max_transfer(energy), transfer_from_conservation(energy),
                      rtol=1e-6)
displacement_energies = (10.0, 20.0)
beam_thresholds = [brentq(lambda E: max_transfer(E) - Td, 1e3, 2e6)
                   for Td in displacement_energies]
assert beam < min(beam_thresholds)
exciton = 7.8
photon_recoil = exciton**2 / (2 * mass_cl)

# ---------- lattice and point-ion potential ----------
a_lat = 6.3
r0 = a_lat / 2
d = a_lat / np.sqrt(2)
n = 8
idx = np.arange(-n, n + 1)
edge = np.where(abs(idx) == n, 0.5, 1.0)
I, J, L = np.meshgrid(idx, idx, idx, indexing="ij")
weight = edge[:, None, None] * edge[None, :, None] * edge[None, None, :]
dist = np.sqrt(I**2 + J**2 + L**2)
away = dist > 0
sign = 1 - 2 * ((I + J + L) % 2)
madelung = -np.sum(weight[away] * sign[away] / dist[away])
odd = np.arange(1, 20, 2)
mm, nn = np.meshgrid(odd, odd)
madelung_fast = 12 * np.pi * np.sum(np.cosh(np.pi / 2 * np.hypot(mm, nn))**-2.0)
assert abs(madelung - madelung_fast) < 1e-3
site_well = madelung_fast * coulomb / r0

# ---------- bond made by the hole: free molecules, UMP2 ----------


def mp2_energy(atoms, charge, spin):
    mol = gto.M(atom=atoms, basis="aug-cc-pvdz", charge=charge, spin=spin,
                unit="Angstrom", verbose=0)
    mf = scf.UHF(mol)
    mf.conv_tol = 1e-9
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    correlation = mp.UMP2(mf, frozen=5 * mol.natm).kernel()[0]
    return (mf.e_tot + correlation) * hartree


E_atom = mp2_energy("Cl 0 0 0", 0, 1)
E_ion = mp2_energy("Cl 0 0 0", -1, 0)


def bond(distances, charge, spin, separated):
    values = [mp2_energy(f"Cl 0 0 0; Cl 0 0 {R}", charge, spin) - separated
              for R in distances]
    curve = CubicSpline(distances, values)
    best = minimize_scalar(curve, bounds=(distances[0], distances[-1]),
                           method="bounded", options={"xatol": 1e-6})
    assert distances[0] + 0.01 < best.x < distances[-1] - 0.01
    return best.x, -best.fun


R_neutral, D_neutral = bond(np.linspace(1.9, 2.2, 5), 0, 0, 2 * E_atom)
R_anion, D_anion = bond(np.linspace(2.4, 3.0, 5), -1, 1, E_atom + E_ion)
assert 0 < D_anion < D_neutral
assert R_neutral < R_anion < d

# ---------- electron in two wells, coupled to the molecular shift ----------
kinetic = const.hbar**2 / (2 * const.m_e) / e * 1e20     # eV angstrom^2
depth, width, g0, K = 5.0, 1.2, 2.5, 2.0


def electron(Q, slope=g0, step=0.05):
    x = np.linspace(-12, 12, int(round(24 / step)) + 1)
    wA = np.exp(-(x + d / 2)**2 / (2 * width**2))
    wB = np.exp(-(x - d / 2)**2 / (2 * width**2))
    potential = -(depth + slope * Q) * wA - (depth - slope * Q) * wB
    levels, states = eigh_tridiagonal(
        2 * kinetic / step**2 + potential,
        np.full(len(x) - 1, -kinetic / step**2),
        select="i", select_range=(0, 1))
    return levels, states, x, wA - wB


levels0, states0, x, w_diff = electron(0.0)
even, odd_state = states0.T
t = (levels0[1] - levels0[0]) / 2
g = g0 * abs(even @ (w_diff * odd_state))
fine = electron(0.0, step=0.025)[0]
assert abs((fine[1] - fine[0]) / 2 - t) < 0.02 * t


def full_energy(Q, slope=g0, stiffness=K):
    """Energy relative to the centred molecule, all electron states kept."""
    return (stiffness * Q**2 / 2 + electron(Q, slope)[0][0] - levels0[0])


# closed form against the numerically projected Hamiltonian
assert g**2 / t > K
Q0 = np.sqrt((g / K)**2 - (t / g)**2)
gain = g**2 / (2 * K) + K * t**2 / (2 * g**2) - t
projected_shift = -g0 * states0.T @ (w_diff[:, None] * states0)


def projected_energy(Q):
    matrix = np.diag(levels0) + Q * projected_shift
    return K * Q**2 / 2 + np.linalg.eigvalsh(matrix)[0] - levels0[0]


best_projected = minimize_scalar(projected_energy, bounds=(0, d / 2),
                                 method="bounded", options={"xatol": 1e-8})
assert abs(best_projected.x - Q0) < 1e-4
assert abs(-best_projected.fun - gain) < 1e-6

# all electron states: instability must survive and can only deepen
best_full = minimize_scalar(full_energy, bounds=(0, d / 2), method="bounded",
                            options={"xatol": 1e-7})
Q_full, gain_full = best_full.x, -best_full.fun
assert gain_full >= gain - 1e-8
dq = 0.01
critical_full = -2 * (electron(dq)[0][0] - levels0[0]) / dq**2
assert critical_full > 0.99 * g**2 / t
state_at_min = electron(Q_full)[1][:, 0]
population_A = np.sum(state_at_min[x < 0]**2)
assert population_A > 0.5

# contrast: weak coupling leaves the molecule centred
weak_g0 = 0.5
weak_ratio = (g * weak_g0 / g0)**2 / t
scan = np.linspace(0, d / 2, 46)
weak_curve = np.array([full_energy(q, weak_g0) for q in scan])
assert weak_ratio < K and np.argmin(weak_curve) == 0

# force from electron imbalance against derivative of the energy
q_test = 0.6
v = electron(q_test)[1][:, 0]
force = -K * q_test + g0 * np.sum(v**2 * w_diff)
force_fd = -(full_energy(q_test + 1e-3) - full_energy(q_test - 1e-3)) / 2e-3
assert abs(force - force_fd) < 1e-4

# ---------- motion on the full surface ----------
T_room = 300.0
Q_start = np.sqrt(k_B * T_room / K)
mesh = np.linspace(0, d / 2, 121)
surface = CubicSpline(mesh, [full_energy(q) for q in mesh])
slope_of_surface = surface.derivative()
mass_mol = 2 * mass_cl_u
accel = e / u * 1e-4 / mass_mol      # (angstrom/ps^2) per (eV/angstrom)


def arrival(time, y):
    return y[0] - Q_full


arrival.terminal = True
arrival.direction = 1
run = solve_ivp(lambda time, y: [y[1], -accel * slope_of_surface(y[0])],
                (0, 10), [Q_start, 0.0], events=arrival, rtol=1e-9, atol=1e-11)
assert len(run.t_events[0]) == 1
fall_time = run.t_events[0][0]
released = float(surface(Q_start) - surface(Q_full))


def time_density(s):
    drop = surface(Q_start) - surface(Q_start + s**2)
    return 2 * s / np.sqrt(2 * accel * drop)


fall_quad = quad(time_density, 0, np.sqrt(Q_full - Q_start), limit=200)[0]
assert abs(fall_time / fall_quad - 1) < 2e-3

# ---------- separation of the close pair ----------


def escape(ratio, N):
    return 1 / (1 + (N - 1) * ratio)


def escape_by_time_evolution(ratio, N):
    """Hop rate is one; state 0 is recombined and state N is safe."""
    rates = np.zeros((N + 1, N + 1))
    for site in range(1, N):
        down = ratio if site == 1 else 1.0
        rates[site - 1, site] += down
        rates[site + 1, site] += 1.0
        rates[site, site] -= down + 1.0
    return expm(2000 * rates)[N, 1]


for ratio, N in ((0.3, 4), (2.0, 4), (0.7, 7)):
    assert abs(escape(ratio, N) - escape_by_time_evolution(ratio, N)) < 1e-7
attempt, hop_barrier, recombination, N_safe = 1e13, 0.10, 1e10, 4

# ---------- sizes of neglected effects ----------
# the mode quantum and zero-point energy use K, without the bound electron
phonon = const.hbar * np.sqrt(K * e * 1e20 / (mass_mol * u)) / e
eps_inf = 2.2
g_bare = coulomb / (d / 2)**2
stiff = minimize_scalar(lambda q: full_energy(q, stiffness=2 * K),
                        bounds=(0, d / 2), method="bounded")

print(f"Beam energy: {beam/1e3:.0f} keV")
print(f"Max transfer to Cl: {max_transfer(beam):.3f} eV")
for Td, threshold in zip(displacement_energies, beam_thresholds):
    print(f"Beam threshold for Td={Td:.0f} eV: {threshold/1e3:.0f} keV")
print(f"Exciton energy (rough input): {exciton:.1f} eV")
print(f"Photon recoil of Cl: {photon_recoil:.2e} eV")
print(f"Lattice constant (rough input): {a_lat:.2f} angstrom")
print(f"Cl-Cl site distance d: {d:.3f} angstrom")
print(f"Madelung constant, direct / fast: {madelung:.5f} / {madelung_fast:.5f}")
print(f"Point-ion well at empty Cl site: {site_well:.2f} eV")
print(f"Cl2 bond length, UMP2: {R_neutral:.3f} angstrom")
print(f"Cl2 binding, UMP2: {D_neutral:.2f} eV")
print(f"Cl2^- bond length, UMP2: {R_anion:.3f} angstrom")
print(f"Cl2^- binding to Cl + Cl^-, UMP2: {D_anion:.2f} eV")
print(f"Well depth, width: {depth:.1f} eV, {width:.1f} angstrom")
print(f"Well-depth coupling g0: {g0:.2f} eV/angstrom")
print(f"Stiffness K: {K:.2f} eV/angstrom^2")
print(f"Half splitting t: {t:.4f} eV")
print(f"Two-state coupling g: {g:.4f} eV/angstrom")
print(f"g^2/t: {g**2/t:.3f} eV/angstrom^2")
print(f"Critical K, all states: {critical_full:.3f} eV/angstrom^2")
print(f"Shift Q0, two states: {Q0:.3f} angstrom")
print(f"Energy gain, two states: {gain:.3f} eV")
print(f"Shift, all states: {Q_full:.3f} angstrom")
print(f"Energy gain, all states: {gain_full:.3f} eV")
print(f"Electron share on side A: {population_A:.3f}")
print(f"Weak case g0: {weak_g0:.2f} eV/angstrom")
print(f"Weak case g^2/t: {weak_ratio:.3f} eV/angstrom^2")
print(f"Weak case shift: {scan[np.argmin(weak_curve)]:.3f} angstrom")
print(f"Force at Q={q_test:.1f} angstrom: {force:.4f} eV/angstrom")
print(f"Same force from energy slope: {force_fd:.4f} eV/angstrom")
print(f"Thermal start shift at {T_room:.0f} K: {Q_start:.3f} angstrom")
print(f"Time to reach minimum: {fall_time:.3f} ps")
print(f"Kinetic energy at minimum: {released:.3f} eV")
print(f"Hop attempt rate: {attempt:.1e} 1/s")
print(f"Hop barrier: {hop_barrier:.2f} eV")
print(f"Recombination rate: {recombination:.1e} 1/s")
print(f"Safe separation index N: {N_safe}")
for T in (100, 200, 300):
    hop = attempt * np.exp(-hop_barrier / (k_B * T))
    print(f"{T} K: hop rate {hop:.2e} 1/s, "
          f"escape {escape(recombination/hop, N_safe):.4f}")
print(f"Bare Coulomb coupling: {g_bare:.2f} eV/angstrom")
print(f"Screened by {eps_inf:.1f} (rough): {g_bare/eps_inf:.2f} eV/angstrom")
print(f"Shift-mode quantum: {phonon*1e3:.1f} meV")
print(f"Zero-point energy: {phonon*500:.1f} meV")
print(f"Mode quantum / electron splitting: {phonon/(2*t):.4f}")
print(f"Doubled K: shift {stiff.x:.3f} angstrom")
print(f"Doubled K: energy gain {-stiff.fun:.3f} eV")
print("PASS")
```

It prints:

```
Beam energy: 20 keV
Max transfer to Cl: 1.262 eV
Beam threshold for Td=10 eV: 142 keV
Beam threshold for Td=20 eV: 258 keV
Exciton energy (rough input): 7.8 eV
Photon recoil of Cl: 9.21e-10 eV
Lattice constant (rough input): 6.30 angstrom
Cl-Cl site distance d: 4.455 angstrom
Madelung constant, direct / fast: 1.74757 / 1.74756
Point-ion well at empty Cl site: 7.99 eV
Cl2 bond length, UMP2: 2.039 angstrom
Cl2 binding, UMP2: 2.05 eV
Cl2^- bond length, UMP2: 2.634 angstrom
Cl2^- binding to Cl + Cl^-, UMP2: 1.21 eV
Well depth, width: 5.0 eV, 1.2 angstrom
Well-depth coupling g0: 2.50 eV/angstrom
Stiffness K: 2.00 eV/angstrom^2
Half splitting t: 0.3034 eV
Two-state coupling g: 1.7889 eV/angstrom
g^2/t: 10.550 eV/angstrom^2
Critical K, all states: 10.706 eV/angstrom^2
Shift Q0, two states: 0.878 angstrom
Energy gain, two states: 0.525 eV
Shift, all states: 0.958 angstrom
Energy gain, all states: 0.601 eV
Electron share on side A: 0.980
Weak case g0: 0.50 eV/angstrom
Weak case g^2/t: 0.422 eV/angstrom^2
Weak case shift: 0.000 angstrom
Force at Q=0.6 angstrom: 0.6303 eV/angstrom
Same force from energy slope: 0.6303 eV/angstrom
Thermal start shift at 300 K: 0.114 angstrom
Time to reach minimum: 0.119 ps
Kinetic energy at minimum: 0.551 eV
Hop attempt rate: 1.0e+13 1/s
Hop barrier: 0.10 eV
Recombination rate: 1.0e+10 1/s
Safe separation index N: 4
100 K: hop rate 9.12e+07 1/s, escape 0.0030
200 K: hop rate 3.02e+10 1/s, escape 0.5017
300 K: hop rate 2.09e+11 1/s, escape 0.8745
Bare Coulomb coupling: 2.90 eV/angstrom
Screened by 2.2 (rough): 1.32 eV/angstrom
Shift-mode quantum: 10.9 meV
Zero-point energy: 5.4 meV
Mode quantum / electron splitting: 0.0179
Doubled K: shift 0.438 angstrom
Doubled K: energy gain 0.172 eV
PASS
```
